# Why silica tolerates topological disorder: soft bridges between stiff tetrahedra: a numerical check

```python
"""
Result under test: averaged over opening and closing, an angular change d costs kB*d^2/2 at a Si-O-Si bridge and
KT*d^2/2 at an O-Si-O angle, KT = 6*kT/5 (other five angles relaxed).
KT > kB sends most of the angular misfit of a disordered SiO2 network into the bridges.
kB, kT: harmonic constants of one bridge / one tetrahedral angle, kJ/mol/rad^2.
Molecular stiffnesses: RHF/6-31G*, frozen bond lengths,
hydrogen angles and torsions.
Networks: periodic, harmonic bonds, cosine angle terms of the same curvature.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import least_squares, minimize, minimize_scalar
from pyscf import gto, scf, lib

lib.num_threads(1)
HARTREE = const.physical_constants["Hartree energy"][0] * const.N_A / 1000
DEG = np.pi / 180
TET = np.arccos(-1 / 3)
BRIDGE = 145 * DEG
R_SIO = 1.62       # angstrom
K_STRETCH = 3000.  # kJ/mol/angstrom^2, round model value


# ---------- molecular energies ----------
def rhf_energy(atoms):
    mol = gto.M(atom=atoms, basis="6-31g*", unit="Angstrom", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    energy = mf.kernel()
    assert mf.converged
    return energy * HARTREE


def pair_axes(angle, in_plane, up):
    """Two directions enclosing angle, and normals pointing apart."""
    s, c = np.sin(angle / 2), np.cos(angle / 2)
    return [(sg * s * in_plane + c * up, sg * c * in_plane - s * up)
            for sg in (1, -1)]


EX, EY, EZ = np.eye(3)


def disiloxane(angle):
    atoms = [("O", (0., 0., 0.))]
    for e, p in pair_axes(angle, EX, EZ):
        si = R_SIO * e
        atoms.append(("Si", tuple(si)))
        for phi in (0, 2 * np.pi / 3, 4 * np.pi / 3):
            side = np.cos(phi) * p + np.sin(phi) * EY
            h = si + 1.48 * (e / 3 + np.sqrt(8) / 3 * side)
            atoms.append(("H", tuple(h)))
    return rhf_energy(atoms)


def silicic_acid(da, db):
    """Si(OH)4 with two opposite O-Si-O angles changed by da and db."""
    atoms = [("Si", (0., 0., 0.))]
    axes = pair_axes(TET + da, EX, EZ) + pair_axes(TET + db, EY, -EZ)
    for e, p in axes:
        o = R_SIO * e
        h = o + 0.95 * (np.cos(63 * DEG) * e + np.sin(63 * DEG) * p)
        atoms += [("O", tuple(o)), ("H", tuple(h))]
    return rhf_energy(atoms)


step = 5 * DEG
scan = {a: disiloxane(a * DEG) for a in (135, 140, 145, 150, 155, 180)}
kB = (scan[150] + scan[140] - 2 * scan[145]) / step**2
kB_wide = (scan[155] + scan[135] - 2 * scan[145]) / (2 * step)**2
slope = (scan[150] - scan[140]) / (2 * step)
assert kB > 0 and abs(kB_wide / kB - 1) < 0.25

e0 = silicic_acid(0, 0)
same = (silicic_acid(step, step) + silicic_acid(-step, -step)
        - 2 * e0) / (2 * step**2)                      # A + B
opposite = (silicic_acid(step, -step) - e0) / step**2  # A - B
A, B = (same + opposite) / 2, (same - opposite) / 2
assert A > abs(B)
KT = A - B**2 / A
kT = KT / 1.2
assert KT > 2 * kB


# ---------- least cost of changing one tetrahedral angle ----------
def tetra_relaxed(delta):
    """Minimum of half the sum of six squared changes, one fixed."""
    fixed = [e for e, _ in pair_axes(TET + delta, EX, EZ)]

    def changes(v):
        free = [np.array([np.sin(t) * np.cos(p), np.sin(t) * np.sin(p),
                          np.cos(t)]) for t, p in (v[:2], v[2:])]
        u = fixed + free
        return np.array([np.arccos(np.clip(u[i] @ u[j], -1, 1)) - TET
                         for i in range(4) for j in range(i)])
    t = np.pi - TET / 2
    fit = least_squares(changes, [t, np.pi / 2, t, -np.pi / 2],
                        xtol=1e-12, ftol=1e-12, gtol=1e-12)
    return fit.cost, fit.fun


small = 1 * DEG
cost_up, changes_up = tetra_relaxed(small)
cost_down, _ = tetra_relaxed(-small)
tet_factor = (cost_up + cost_down) / 2 / small**2
assert abs(tet_factor - 0.6) < 0.003
others = np.sort(changes_up)[:5] / small
assert np.allclose(others, -0.2, atol=0.01)

# ---------- planar ring of three tetrahedra ----------
misfit = 240 * DEG - TET - BRIDGE
ring = minimize_scalar(
    lambda x: kT * tetra_relaxed(x)[0] + kB * (misfit - x)**2 / 2,
    bounds=(misfit, 0), method="bounded", options={"xatol": 1e-7})
x_formula = misfit * kB / (kB + KT)
w_formula = misfit**2 * KT * kB / (KT + kB) / 2
assert abs(ring.x / x_formula - 1) < 0.05
assert abs(ring.fun / w_formula - 1) < 0.03


# ---------- periodic networks ----------
class Network:
    def __init__(self, switches, seed):
        rng = np.random.default_rng(seed)
        fcc = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
        cells = 4 * np.array(list(np.ndindex(2, 2, 2)))
        a_sites = (cells[:, None] + fcc).reshape(-1, 3)
        pos = np.vstack([a_sites, a_sites + 1])
        index = {tuple(p % 8): i for i, p in enumerate(pos)}
        # all stored positions already lie inside the box
        pos = pos % 8
        dirs = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
        edges = []
        for i in range(len(a_sites)):
            for d in dirs:
                p = pos[i] + d
                edges.append([i, index[tuple(p % 8)], p // 8])
        used, changed = set(), set()

        def bonds_of(atom, excluded):
            for k, (i, j, n) in enumerate(edges):
                if k != excluded and atom in (i, j):
                    yield (k, j, n) if i == atom else (k, i, -n)

        def try_switch(k):
            a, b, nab = edges[k]
            for kc, c, nac in list(bonds_of(a, k)):
                for kd, d, nbd in list(bonds_of(b, k)):
                    vac = pos[c] + 8 * nac - pos[a]
                    vbd = pos[d] + 8 * nbd - pos[b]
                    if used & {a, b, c, d} or vac @ vbd != -3:
                        continue
                    edges[kc] = [b, c, nac - nab]
                    edges[kd] = [a, d, nab + nbd]
                    used.update((a, b, c, d))
                    changed.update((kc, kd))
                    return True
            return False

        done = 0
        for k in rng.permutation(len(edges)):
            if done == switches:
                break
            done += try_switch(k)
        assert done == switches
        unit = 2 * R_SIO / np.sqrt(3)
        self.n_si, self.n_ox = len(pos), len(edges)
        self.i = np.array([e[0] for e in edges])
        self.j = np.array([e[1] for e in edges])
        self.image = 8 * unit * np.array([e[2] for e in edges])
        halves = [[] for _ in pos]
        for k in range(self.n_ox):
            halves[self.i[k]].append(2 * k)
            halves[self.j[k]].append(2 * k + 1)
        self.half = np.array(halves)
        assert self.half.shape == (self.n_si, 4)
        si = unit * pos.astype(float)
        half_vec = (si[self.j] + self.image - si[self.i]) / 2
        shift = 0.35 * np.cross(EZ, half_vec)  # alternating tilt
        for k in changed:
            shift[k] = 0.2 * rng.normal(size=3)
        ox = si[self.i] + half_vec + shift
        self.start = np.concatenate([si.ravel(), ox.ravel(), np.zeros(3)])

    def vectors(self, x):
        m = 3 * self.n_si
        si, ox = x[:m].reshape(-1, 3), x[m:-3].reshape(-1, 3)
        diff = np.stack([ox - si[self.i],
                         ox - si[self.j] - self.image], axis=1)
        stretch = 1 + 0.1 * x[-3:]   # three independent cell edges
        b = diff * stretch
        r = np.sqrt((b * b).sum(-1, keepdims=True))
        return diff, stretch, r, b / r

    def energy(self, x, k_bridge):
        diff, stretch, r, u = self.vectors(x)
        kap_t = kT / np.sin(TET)**2
        kap_b = k_bridge / np.sin(BRIDGE)**2
        uu = u.reshape(-1, 3)[self.half]
        dev = (uu @ uu.transpose(0, 2, 1) + 1 / 3) * (1 - np.eye(4))
        gu = np.zeros((2 * self.n_ox, 3))
        gu[self.half] = kap_t * (dev @ uu)
        gu = gu.reshape(-1, 2, 3)
        db = (u[:, 0] * u[:, 1]).sum(-1) - np.cos(BRIDGE)
        gu += kap_b * db[:, None, None] * u[:, ::-1]
        e = (K_STRETCH * ((r - R_SIO)**2).sum() / 2
             + kap_t * (dev**2).sum() / 4 + kap_b * (db**2).sum() / 2)
        g = (K_STRETCH * (r - R_SIO) * u
             + (gu - (gu * u).sum(-1, keepdims=True) * u) / r)
        gd = g * stretch
        g_si = -gd.reshape(-1, 3)[self.half].sum(1)
        g_cell = 0.1 * (g * diff).sum((0, 1))
        return e, np.concatenate([g_si.ravel(), gd.sum(1).ravel(), g_cell])

    def relax(self, x, k_bridge):
        res = minimize(self.energy, x, args=(k_bridge,), jac=True,
                       method="L-BFGS-B",
                       options=dict(maxiter=2500, maxfun=3000, maxcor=20,
                                    ftol=1e-11, gtol=1e-3))
        assert np.abs(res.jac).max() < 1.0
        return res

    def cosines(self, x):
        _, _, r, u = self.vectors(x)
        uu = u.reshape(-1, 3)[self.half]
        a, b = np.triu_indices(4, 1)
        tet = (uu @ uu.transpose(0, 2, 1))[:, a, b].ravel()
        return r.ravel(), tet, (u[:, 0] * u[:, 1]).sum(-1)

    def angles(self, x):
        _, tet, bridge = self.cosines(x)
        return [np.arccos(np.clip(c, -1, 1)) / DEG for c in (tet, bridge)]

    def five_rings(self):
        nb = [[] for _ in range(self.n_si)]
        for i, j in zip(self.i, self.j):
            nb[i].append(j)
            nb[j].append(i)

        def closed(path):
            if len(path) == 5:
                return int(path[0] in nb[path[-1]])
            return sum(closed(path + [k]) for k in nb[path[-1]]
                       if k not in path)
        return sum(closed([i]) for i in range(self.n_si)) // 10


def rms(values, centre):
    return np.sqrt(np.mean((values - centre)**2))


crystal = Network(0, 0)
probe = np.random.default_rng(5).normal(size=crystal.start.size)
h = 1e-5
numeric = (crystal.energy(crystal.start + h * probe, kB)[0]
           - crystal.energy(crystal.start - h * probe, kB)[0]) / (2 * h)
analytic = crystal.energy(crystal.start, kB)[1] @ probe
assert abs(numeric - analytic) < 1e-4 * max(1, abs(analytic))
crystal_soft = crystal.relax(crystal.start, kB).fun / crystal.n_si
crystal_stiff = crystal.relax(crystal.start, kT).fun / crystal.n_si
assert max(crystal_soft, crystal_stiff) < 1e-3
assert crystal.five_rings() == 0

N_SWITCH = 6
rows = []
for seed in (1, 2):
    net = Network(N_SWITCH, seed)
    soft1 = net.relax(net.start, kB)
    stiff1 = net.relax(net.start, kT)
    soft2 = net.relax(stiff1.x, kB)
    stiff2 = net.relax(soft1.x, kT)
    soft = min(soft1, soft2, key=lambda q: q.fun)
    stiff = min(stiff1, stiff2, key=lambda q: q.fun)
    tet, bridge = net.angles(soft.x)
    tet_s, bridge_s = net.angles(stiff.x)
    rows.append([net.five_rings(), soft.fun / net.n_si,
                 stiff.fun / net.n_si, rms(tet, TET / DEG),
                 rms(bridge, 145), rms(tet_s, TET / DEG),
                 rms(bridge_s, 145)])
    assert rows[-1][0] > 0
    assert rows[-1][2] > 1.5 * rows[-1][1]
    assert rows[-1][4] > 1.5 * rows[-1][3]

# ---------- constraint count on the last disordered network ----------
dof = 3 * (net.n_si + net.n_ox)
columns = []
for k in range(dof):
    xp, xm = soft.x.copy(), soft.x.copy()
    xp[k] += h
    xm[k] -= h
    columns.append((np.concatenate(net.cosines(xp))
                    - np.concatenate(net.cosines(xm))) / (2 * h))
jac = np.array(columns).T
n_free = 2 * net.n_ox + 6 * net.n_si   # rows without bridge angles
rank_free = np.linalg.matrix_rank(jac[:n_free], tol=1e-6)
rank_all = np.linalg.matrix_rank(jac, tol=1e-6)
local = [np.linalg.matrix_rank(
    jac[2 * net.n_ox + 6 * s:2 * net.n_ox + 6 * s + 6], tol=1e-6)
    for s in range(net.n_si)]
assert set(local) == {5}
count_free = 2 * net.n_ox + sum(local)
count_all = count_free + net.n_ox
assert count_free == dof and count_all > dof
assert rank_free > 0.97 * dof

# ---------- output ----------
U = "kJ/mol/rad^2"
print(f"Si-O length {R_SIO} A; bridge reference {BRIDGE/DEG:.0f} deg")
print(f"tetrahedral angle {TET/DEG:.2f} deg")
print("Disiloxane, RHF/6-31G*, energy relative to 145 deg:")
for a, e in scan.items():
    print(f"  Si-O-Si {a} deg: {e - scan[145]:.3f} kJ/mol")
print(f"slope at 145 deg: {slope:.2f} kJ/mol/rad")
print(f"kB from 5 deg steps: {kB:.1f} {U}")
print(f"kB from 10 deg steps: {kB_wide:.1f} {U}")
print(f"Si(OH)4: A = {A:.1f}, B = {B:.1f} {U}; B/A = {B/A:.3f}")
print(f"KT (one angle, rest relaxed): {KT:.1f} {U}")
print(f"kT = KT/1.2: {kT:.1f} {U}")
print(f"cost ratio KT/kB: {KT/kB:.2f}")
print(f"numerical W/(kT d^2) at 1 deg: {tet_factor:.4f}")
print(f"other five angles / d: {others.min():.3f} to {others.max():.3f}")
for d in (5, 10):
    wb, wt = kB * (d * DEG)**2 / 2, KT * (d * DEG)**2 / 2
    print(f"{d} deg: bridge {wb:.3f}, tetrahedral {wt:.3f} kJ/mol")
print(f"3-ring misfit per Si-O-Si/O-Si-O pair: {misfit/DEG:.2f} deg")
print(f"  O-Si-O share: numeric {ring.x/DEG:.2f}, "
      f"formula {x_formula/DEG:.2f} deg")
print(f"  bridge share: numeric {(misfit-ring.x)/DEG:.2f} deg")
print(f"  energy per pair: numeric {ring.fun:.3f}, "
      f"formula {w_formula:.3f} kJ/mol")
print(f"Network: {net.n_si} Si, {net.n_ox} O, {N_SWITCH} bond switches")
print(f"stretching constant {K_STRETCH:.0f} kJ/mol/A^2")
print(f"crystal strain energy per Si: soft {crystal_soft:.1e}, "
      f"stiff {crystal_stiff:.1e} kJ/mol")
for s, q in enumerate(rows, 1):
    print(f"disordered network {s}: {q[0]} five-membered rings")
    print(f"  strain per Si: soft bridge {q[1]:.3f}, "
          f"stiff bridge {q[2]:.3f} kJ/mol, ratio {q[2]/q[1]:.2f}")
    print(f"  soft: rms O-Si-O {q[3]:.2f}, Si-O-Si {q[4]:.2f} deg")
    print(f"  stiff: rms O-Si-O {q[5]:.2f}, Si-O-Si {q[6]:.2f} deg")
print(f"degrees of freedom {dof}")
print(f"constraints, bridge free: {count_free}, rank {rank_free}")
print(f"constraints, bridge fixed: {count_all}, rank {rank_all}")
print("PASS")
```

Output:

```
Si-O length 1.62 A; bridge reference 145 deg
tetrahedral angle 109.47 deg
Disiloxane, RHF/6-31G*, energy relative to 145 deg:
  Si-O-Si 135 deg: 3.893 kJ/mol
  Si-O-Si 140 deg: 1.547 kJ/mol
  Si-O-Si 145 deg: 0.000 kJ/mol
  Si-O-Si 150 deg: -0.985 kJ/mol
  Si-O-Si 155 deg: -1.585 kJ/mol
  Si-O-Si 180 deg: -2.249 kJ/mol
slope at 145 deg: -14.51 kJ/mol/rad
kB from 5 deg steps: 73.8 kJ/mol/rad^2
kB from 10 deg steps: 75.8 kJ/mol/rad^2
Si(OH)4: A = 670.6, B = -8.3 kJ/mol/rad^2; B/A = -0.012
KT (one angle, rest relaxed): 670.5 kJ/mol/rad^2
kT = KT/1.2: 558.7 kJ/mol/rad^2
cost ratio KT/kB: 9.09
numerical W/(kT d^2) at 1 deg: 0.6000
other five angles / d: -0.202 to -0.199
5 deg: bridge 0.281, tetrahedral 2.553 kJ/mol
10 deg: bridge 1.124, tetrahedral 10.212 kJ/mol
3-ring misfit per Si-O-Si/O-Si-O pair: -14.47 deg
  O-Si-O share: numeric -1.44, formula -1.43 deg
  bridge share: numeric -13.03 deg
  energy per pair: numeric 2.120, formula 2.120 kJ/mol
Network: 64 Si, 128 O, 6 bond switches
stretching constant 3000 kJ/mol/A^2
crystal strain energy per Si: soft 4.4e-13, stiff 2.0e-12 kJ/mol
disordered network 1: 17 five-membered rings
  strain per Si: soft bridge 13.044, stiff bridge 22.249 kJ/mol, ratio 1.71
  soft: rms O-Si-O 3.59, Si-O-Si 13.50 deg
  stiff: rms O-Si-O 5.65, Si-O-Si 4.23 deg
disordered network 2: 21 five-membered rings
  strain per Si: soft bridge 19.565, stiff bridge 34.741 kJ/mol, ratio 1.78
  soft: rms O-Si-O 4.26, Si-O-Si 16.23 deg
  stiff: rms O-Si-O 6.95, Si-O-Si 5.82 deg
degrees of freedom 576
constraints, bridge free: 576, rank 573
constraints, bridge fixed: 704, rank 573
PASS
```
